# The bias that maximizes the current difference of a tunnel junction: verification in Python

```python
# Result under test: a tunnel junction has constant parallel conductance 1/R_P
# and dc magnetoresistance (R_AP-R_P)/R_P = M/(1+(V/Vh)^2). The difference of
# the parallel (P) and antiparallel (AP) currents at equal bias V is largest at
# V* = Vh*sqrt(1+M), with height Vh*M/(2*R_P*sqrt(1+M)).
# M: zero-bias magnetoresistance; Vh: bias at which it has halved.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar


def magnetoresistance(V, M, Vh):
    return M / (1 + (V / Vh) ** 2)


def currents(V, M, Vh, RP):
    """Currents of both states from their dc resistances."""
    RAP = RP * (1 + magnetoresistance(V, M, Vh))
    return V / RP, V / RAP


def difference(V, M, Vh, RP):
    IP, IAP = currents(V, M, Vh, RP)
    return IP - IAP


def peak(function, low, high):
    found = minimize_scalar(lambda x: -function(x), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-10})
    return found.x, function(found.x)


def slopes(V, M, Vh, RP):
    """Differential conductances of P and AP by central differences."""
    h = 1e-4 * Vh
    up, down = currents(V + h, M, Vh, RP), currents(V - h, M, Vh, RP)
    return [(a - b) / (2 * h) for a, b in zip(up, down)]


# Tests of the peak for weak, moderate and strong magnetoresistance
for M, Vh in [(0.1, 0.3), (0.7, 0.45), (1.25, 0.5), (3.0, 0.6), (8.0, 0.4)]:
    Vstar = Vh * np.sqrt(1 + M)
    height = Vh * M / (2 * np.sqrt(1 + M))
    Vnum, Inum = peak(lambda V: difference(V, M, Vh, 1.0), 0, 10 * Vh)
    assert abs(Vnum / Vstar - 1) < 1e-6       # flat top limits the search
    assert abs(Inum / height - 1) < 1e-10
    grid = np.linspace(0.001, 40, 40001) * Vh
    values = difference(grid, M, Vh, 1.0)
    assert values.max() <= height * (1 + 1e-12)
    turns = np.count_nonzero(np.diff(np.sign(np.diff(values))))
    assert turns == 1                       # a single stationary point
    s = grid / Vstar
    assert np.allclose(values / Inum, 2 * s / (1 + s**2), rtol=1e-9)
    assert np.all(np.diff(currents(grid, M, Vh, 1.0)[1]) > 0)
    assert abs(magnetoresistance(Vnum, M, Vh) - M / (2 + M)) < 1e-5
    contrast0 = difference(1e-6 * Vh, M, Vh, 1.0) / (1e-6 * Vh)
    assert abs(Inum / Vnum / contrast0 - 0.5) < 1e-5
    gP, gAP = slopes(Vstar, M, Vh, 1.0)
    assert abs(gP - gAP) < 1e-6
    gP, gAP = slopes(0.8 * Vstar, M, Vh, 1.0)
    assert gP > gAP
    gP, gAP = slopes(1.2 * Vstar, M, Vh, 1.0)
    assert gP < gAP


def voltage_AP(I, M, Vh, RP):
    """Voltage of the AP state when the current I is imposed."""
    return brentq(lambda V: currents(V, M, Vh, RP)[1] - I,
                  0, I * RP * (1 + M) * 1.01, xtol=1e-14)


# Other convention: the same law applied to (R_AP-R_P)/R_AP
def difference_other(V, M, Vh, RP):
    RAP = RP / (1 - magnetoresistance(V, M, Vh))
    return V / RP - V / RAP


# Parallel conductance rising by the fraction u at V*: I_P = V(1+u s^2)/R_P
def difference_rising(s, u, M):
    V = s * np.sqrt(1 + M)                  # Vh = 1, R_P = 1
    IP = V * (1 + u * s**2)
    return IP - IP / (1 + magnetoresistance(V, M, 1.0))


s_grid = np.linspace(0.01, 6, 6000)
for M in (0.5, 1.25, 4.0):
    for u in (0.02, 0.05, 0.09, 0.105):
        vals = difference_rising(s_grid, u, M)
        first = np.argmax(np.diff(vals) < 0)
        root = np.sqrt((1 - u) * (1 - 9 * u))
        predicted = np.sqrt((1 - 3 * u - root) / (2 * u))
        assert first > 0 and abs(s_grid[first] - predicted) < 0.003
    assert np.all(np.diff(difference_rising(s_grid, 0.117, M)) > 0)

# Worked example: round, rough values in the regime of CoFeB/MgO/CoFeB
M, Vh, T = 1.25, 0.5, 300.0
RA_um2, diameter_nm, thick_nm = 300.0, 100.0, 1.5
area_um2 = np.pi / 4 * (diameter_nm * 1e-3) ** 2
RP = RA_um2 / area_um2
Vstar, dImax = peak(lambda V: difference(V, M, Vh, RP), 0, 10 * Vh)
IP, IAP = currents(Vstar, M, Vh, RP)
assert abs(Vstar - Vh * np.sqrt(1 + M)) < 1e-6
Vread = 0.1
dIread = difference(Vread, M, Vh, RP)
loss20 = 1 - difference(0.8 * Vstar, M, Vh, RP) / dImax

# Fixed-current reading, scanned over the imposed current in microampere
Ifix, dVmax = peak(lambda I: voltage_AP(I * 1e-6, M, Vh, RP)
                   - I * 1e-6 * RP, 1.0, 60.0)
Vfix = voltage_AP(Ifix * 1e-6, M, Vh, RP)
assert abs(Vfix - Vstar) < 1e-5
assert abs(dVmax / (RP * dImax) - 1) < 1e-8
Vother, _ = peak(lambda V: difference_other(V, 0.5, Vh, RP), 0, 10 * Vh)
assert abs(Vother - Vh) < 1e-6

# Neglected effects. WKB current density (A/m^2) through a trapezoid barrier
phi_eV, mass_ratio = 3.0, 0.15
energy = np.linspace(-8.0, 0.6, 4301)       # eV, from the left Fermi level


def wkb_current(V, d_nm, temperature):
    kT = const.k * temperature / const.e
    kappa = np.sqrt(2 * mass_ratio * const.m_e * const.e) / const.hbar
    mean_root = ((phi_eV - energy) ** 1.5
                 - (phi_eV - V - energy) ** 1.5) * 2 / (3 * V)
    transmission = np.exp(-2 * kappa * d_nm * 1e-9 * mean_root)
    supply = kT * (np.logaddexp(0, -energy / kT)
                   - np.logaddexp(0, -(energy + V) / kT))
    prefactor = 4 * np.pi * const.m_e * const.e**3 / const.h**3
    return prefactor * np.trapezoid(transmission * supply, energy) \
        if hasattr(np, "trapezoid") else \
        prefactor * np.trapz(transmission * supply, energy)


V0 = 0.01
G0 = wkb_current(V0, thick_nm, T) / V0
RA_wkb = 1e12 / G0
decade_nm = 0.1 * np.log(10) / np.log(
    wkb_current(V0, thick_nm, T) / wkb_current(V0, thick_nm + 0.1, T))
rise = wkb_current(Vstar, thick_nm, T) / Vstar / G0 - 1
smear = G0 * V0 / wkb_current(V0, thick_nm, 10.0) - 1


def difference_wkb(V):
    IP_wkb = wkb_current(V, thick_nm, T) / G0 / RP
    return IP_wkb * (1 - 1 / (1 + magnetoresistance(V, M, Vh)))


Vwkb, dIwkb = peak(difference_wkb, 0.3, 1.4)
assert 0.31 < Vwkb < 1.39                   # a local maximum inside the range
assert rise < 1 / 9

# Self-heating: isothermal disc on an oxide half-space, a pessimistic heat path
k_oxide, loss_per_K = 1.4, 0.0015           # W/(m K); fraction of M per K
R_thermal = 1 / (4 * k_oxide * diameter_nm * 0.5e-9)
heating = IP * Vstar * R_thermal


def difference_hot(V):
    M_hot = M * (1 - loss_per_K * V**2 / RP * R_thermal)
    return difference(V, M_hot, Vh, RP)


Vhot, dIhot = peak(difference_hot, 0.1, 1.4)
assert 0.11 < Vhot < 1.39
field = Vstar / thick_nm * 10               # 1 V/nm = 10 MV/cm
density = Vstar / RA_um2 * 1e8 / 1e6        # MA/cm2
field_limit, density_limit = 10.0, 3.0      # rough limits
assert field < field_limit and density < density_limit

print(f"Zero-bias magnetoresistance M = {M:.2f}")
print(f"Half-value bias Vh = {Vh:.2f} V")
print(f"Resistance-area product = {RA_um2:.0f} ohm um2")
print(f"Diameter = {diameter_nm:.0f} nm")
print(f"Barrier thickness = {thick_nm:.1f} nm")
print(f"Temperature = {T:.0f} K")
print(f"Junction area = {area_um2:.5f} um2")
print(f"Parallel resistance = {RP/1e3:.2f} kohm")
print(f"Parallel conductance = {1e6/RP:.2f} uS")
print(f"Optimum bias V* = {Vstar:.4f} V")
print(f"Parallel current at V* = {IP*1e6:.2f} uA")
print(f"Antiparallel current at V* = {IAP*1e6:.2f} uA")
print(f"Largest current difference = {dImax*1e6:.3f} uA")
print(f"Same in nA = {dImax*1e9:.0f} nA")
print(f"Magnetoresistance at V* = {magnetoresistance(Vstar, M, Vh):.4f}")
print(f"Difference / parallel current at V* = {dImax/IP:.4f}")
print(f"Same ratio at zero bias = {difference(1e-6,M,Vh,RP)*RP/1e-6:.4f}")
print(f"Difference at V = Vh: {difference(Vh,M,Vh,RP)*1e6:.3f} uA")
print(f"Low read bias = {Vread:.2f} V")
print(f"Difference at low read bias = {dIread*1e6:.3f} uA")
print(f"Signal gain of V* over low bias = {dImax/dIread:.2f}")
print(f"Signal lost at 0.8 V* = {100*loss20:.2f} %")
for factor in (0.8, 1.0, 1.2):
    gP, gAP = slopes(factor * Vstar, M, Vh, RP)
    print(f"AP differential conductance at {factor:.1f} V* = "
          f"{gAP*1e6:.2f} uS")
print(f"Fixed current for largest voltage difference = {Ifix:.2f} uA")
print(f"AP voltage at that current = {Vfix:.4f} V")
print(f"Largest voltage difference = {dVmax*1e3:.1f} mV")
print(f"Peak bias, other convention (M = 0.5) = {Vother:.4f} V")
print(f"Barrier field at V* = {field:.2f} MV/cm")
print(f"Rough breakdown field = {field_limit:.0f} MV/cm")
print(f"Parallel current density at V* = {density:.3f} MA/cm2")
print(f"Rough spin-torque threshold = {density_limit:.0f} MA/cm2")
print(f"WKB barrier height = {phi_eV:.1f} eV")
print(f"WKB effective mass across barrier = {mass_ratio:.2f} electron masses")
print(f"WKB resistance-area product, free in-plane mass = {RA_wkb:.0f} ohm um2")
print(f"WKB thickness per decade of resistance = {decade_nm:.2f} nm")
print(f"WKB rise of parallel conductance at V* = {100*rise:.1f} %")
print(f"Largest quadratic rise that keeps a peak = {100/9:.1f} %")
print(f"Local peak bias with WKB rise = {Vwkb:.3f} V")
print(f"Local peak difference with WKB rise = {dIwkb*1e6:.2f} uA")
print(f"WKB conductance gain, 10 K to 300 K = {100*smear:.2f} %")
print(f"Oxide thermal conductivity, rough = {k_oxide:.1f} W/(m K)")
print(f"Dissipated power at V* = {IP*Vstar*1e6:.1f} uW")
print(f"Pessimistic self-heating at V* = {heating:.0f} K")
print(f"Rough loss of M per kelvin = {100*loss_per_K:.2f} %")
print(f"Peak bias with self-heating = {Vhot:.3f} V")
print(f"Peak difference with self-heating = {dIhot*1e6:.2f} uA")
print("all tests passed")
```

Output:

```
Zero-bias magnetoresistance M = 1.25
Half-value bias Vh = 0.50 V
Resistance-area product = 300 ohm um2
Diameter = 100 nm
Barrier thickness = 1.5 nm
Temperature = 300 K
Junction area = 0.00785 um2
Parallel resistance = 38.20 kohm
Parallel conductance = 26.18 uS
Optimum bias V* = 0.7500 V
Parallel current at V* = 19.63 uA
Antiparallel current at V* = 14.18 uA
Largest current difference = 5.454 uA
Same in nA = 5454 nA
Magnetoresistance at V* = 0.3846
Difference / parallel current at V* = 0.2778
Same ratio at zero bias = 0.5556
Difference at V = Vh: 5.035 uA
Low read bias = 0.10 V
Difference at low read bias = 1.429 uA
Signal gain of V* over low bias = 3.82
Signal lost at 0.8 V* = 2.44 %
AP differential conductance at 0.8 V* = 24.23 uS
AP differential conductance at 1.0 V* = 26.18 uS
AP differential conductance at 1.2 V* = 27.25 uS
Fixed current for largest voltage difference = 14.18 uA
AP voltage at that current = 0.7500 V
Largest voltage difference = 208.3 mV
Peak bias, other convention (M = 0.5) = 0.5000 V
Barrier field at V* = 5.00 MV/cm
Rough breakdown field = 10 MV/cm
Parallel current density at V* = 0.250 MA/cm2
Rough spin-torque threshold = 3 MA/cm2
WKB barrier height = 3.0 eV
WKB effective mass across barrier = 0.15 electron masses
WKB resistance-area product, free in-plane mass = 290 ohm um2
WKB thickness per decade of resistance = 0.30 nm
WKB rise of parallel conductance at V* = 7.1 %
Largest quadratic rise that keeps a peak = 11.1 %
Local peak bias with WKB rise = 0.927 V
Local peak difference with WKB rise = 5.92 uA
WKB conductance gain, 10 K to 300 K = 0.30 %
Oxide thermal conductivity, rough = 1.4 W/(m K)
Dissipated power at V* = 14.7 uW
Pessimistic self-heating at V* = 53 K
Rough loss of M per kelvin = 0.15 %
Peak bias with self-heating = 0.670 V
Peak difference with self-heating = 5.18 uA
all tests passed
```
